# Border-trap density from the frequency dependence of charge pumping

A border trap is a defect inside the gate dielectric that exchanges carriers with the silicon by tunnelling. The deeper it lies, the longer the exchange takes, so a slower gate pulse draws more traps into the pumping cycle. I want to turn this into a relation between the charge pumped per cycle and the volume density of the traps, and then carry that relation over to a dielectric of two layers.

## Premises and conventions

1. **Pulse.** I take an n-channel transistor of gate area $A$, with source and drain tied together. The gate alternates at frequency $f$ between two fixed levels. The high level inverts the surface and supplies electrons from source and drain; the low level accumulates it and supplies holes from the substrate. Each level lasts a half-period $t=1/(2f)$. The rising and falling edges have a fixed duration $t_e\ll t$.

2. **Measured quantity.** The charge per cycle is $Q=I_{cp}/f$, where $I_{cp}$ is the magnitude of the mean substrate current, read after the trap occupancies have become periodic. This current consists of carriers that recombine through traps; gate leakage is left out. The elementary charge $q$ is positive, and $d/d\ln f$ means $f\,d/df$.

3. **Border traps.** The traps are independent, and each holds at most one electron. At the high level an empty trap captures an electron at the rate $1/\tau_n$. At the low level a filled trap captures a hole at the rate $1/\tau_p$. I leave out emission, transfer between traps, exchange with the gate and any effect of the trapped charge on the rates.

4. **Tunnelling.** With the depth $x$ measured from the silicon surface, I first take both capture times equal to
$$\tau(x)=\tau_0\,e^{x/\lambda},\tag{1}$$
where $\tau_0$ and $\lambda$ do not depend on $f$. The length $\lambda$ is the decay length of the tunnelling probability. Under a rectangular barrier of height $\Phi$, a carrier of mass $m^*$ has an amplitude proportional to $e^{-\kappa x}$ with $\kappa=\sqrt{2\Phi m^*}/\hbar$, so that $\lambda=1/(2\kappa)$.

5. **Density.** The traps that obey premise 3 have a uniform number $N_{bt}$ per unit volume between $x=0$ and the dielectric thickness $L$. For traps spread in energy, $N_{bt}$ is the density per volume and energy integrated over the pumped energy window. I take that window to be independent of depth and frequency.

6. **Interface traps.** Traps at the silicon surface fill and empty completely at each level. Their charge per cycle, $Q_{it}$, may depend on the levels and the edges, but not on how long the levels last.

## One trap over one cycle

Let $p$ be the probability that a given trap holds an electron, and let $t'$ be the time since the present level began. Premise 3 gives

$$\frac{dp}{dt'}=\frac{1-p}{\tau_n}\quad\text{(high level)},\qquad \frac{dp}{dt'}=-\frac{p}{\tau_p}\quad\text{(low level)}.$$

I keep the two times distinct for the moment and write $a=t/\tau_n$ and $b=t/\tau_p$. Let $p_H$ be the occupancy at the end of the high level and $p_L$ that at the end of the low level. In the periodic state each level starts from the value that the other one left. The first equation makes $1-p$ decay exponentially and the second makes $p$ decay exponentially, so

$$1-p_H=(1-p_L)\,e^{-a},\qquad p_L=p_H\,e^{-b}.$$

Inserting the second relation into the first gives $p_H(1-e^{-a-b})=1-e^{-a}$. On average the trap takes $F=p_H-p_L$ electrons from the channel during the high level and the same number of holes from the substrate during the low level. It therefore pumps the charge $qF$ per cycle, with

$$F=p_H(1-e^{-b})=\frac{(1-e^{-a})(1-e^{-b})}{1-e^{-a-b}}.\tag{2}$$

Now I set $a=b$, as premise 4 requires. The denominator factors into $(1-e^{-a})(1+e^{-a})$, and one factor cancels:

$$F=\frac{1-e^{-a}}{1+e^{-a}}=\tanh u,\qquad u=\frac{t}{2\tau(x)}=\frac{e^{-x/\lambda}}{4f\tau_0}.\tag{3}$$

A shallow trap with $\tau\ll t$ has $F\to1$ and pumps one elementary charge per cycle. A deep trap with $\tau\gg t$ stays close to half occupancy and has $F\simeq t/(2\tau)$.

## The sum over depth and its slope

A slice of thickness $dx$ contains $AN_{bt}\,dx$ traps. Since the traps are independent, their charges add:

$$Q=Q_{it}+qAN_{bt}\int_0^L\tanh u(x)\,dx.$$

By (3), $dx=-\lambda\,du/u$. With $u_0=u(0)=1/(4f\tau_0)$ and $u_L=u(L)=u_0e^{-L/\lambda}$, the integral becomes

$$Q=Q_{it}+qAN_{bt}\lambda\int_{u_L}^{u_0}\frac{\tanh u}{u}\,du.\tag{4}$$

The frequency has left the integrand and sits in the limits. Both limits are proportional to $1/f$, so $du_0/d\ln f=-u_0$ and $du_L/d\ln f=-u_L$. The term $Q_{it}$ has no derivative, because the levels and edges are fixed (premises 1 and 6). I define the slope $S=-dQ/d\ln f$, and Leibniz's rule for the derivative of an integral with respect to its limits gives

$$S=qAN_{bt}\lambda\,\bigl(\tanh u_0-\tanh u_L\bigr).\tag{5}$$

The slope $S$ is positive: the charge per cycle falls as the frequency rises. The bracket is the pumped fraction at the silicon surface minus the pumped fraction at the far side of the dielectric. It tends to one when the nearest traps follow the pulse fully and the farthest do not follow it, that is, when

$$\tau_0\ll\frac{1}{2f}\ll\tau_0\,e^{L/\lambda}.\tag{6}$$

In this range (5) gives the result I am after:

$$\boxed{N_{bt}=-\frac{1}{qA\lambda}\,\frac{dQ}{d\ln f}}\tag{7}$$

Neither $\tau_0$ nor $Q_{it}$ appears in it. If the slope is taken per decade of frequency, it has to be divided by $\ln10$ before it enters (7).

To bound the error of dropping the bracket, I call the right-hand side of (7) the apparent density, $N_{app}=S/(qA\lambda)$. For positive $u$ I have $1-\tanh u=2/(e^{2u}+1)<2e^{-2u}$ and $\tanh u<u$. Applying the first inequality to $u_0$ and the second to $u_L$ gives

$$0<1-\frac{N_{app}}{N_{bt}}<2e^{-t/\tau_0}+\frac{t}{2\tau(L)}.\tag{8}$$

The two terms correspond to the two inequalities in (6).

## The depth that a half-period sets

I define the depth $x_f$ as the place where the capture time equals the half-period. Solving $\tau(x_f)=1/(2f)$ with (1) gives

$$x_f=\lambda\ln\frac{1}{2f\tau_0}.\tag{9}$$

A trap at this depth has $u=1/2$ and pumps the fraction $\tanh(1/2)$ = 0.462. The boundary between traps that follow and traps that do not is thus gradual, and I need to know how well $x_f$ represents it. For that I introduce the depth $x_{eff}$ of a sharp boundary that would pump the same charge, $Q-Q_{it}=qAN_{bt}\,x_{eff}$.

By (4), $x_{eff}/\lambda$ is the integral of $\tanh u/u$. Moving its lower limit to zero changes it by less than $u_L$, since the integrand is below one. Integration by parts then gives

$$\int_0^{u_0}\frac{\tanh u}{u}\,du=\tanh u_0\,\ln u_0-\int_0^{u_0}\ln u\;\operatorname{sech}^2u\,du,$$

where the boundary term at zero vanishes because $u\ln u\to0$. For large $u_0$ the last integral tends to the standard value

$$\int_0^\infty\ln u\;\operatorname{sech}^2u\,du=\ln\frac{\pi}{4}-\gamma,$$

with $\gamma$ Euler's constant. Since $\ln u_0=x_f/\lambda-\ln2$, I obtain in the range (6)

$$x_{eff}=x_f+\lambda\ln\frac{2e^{\gamma}}{\pi}.\tag{10}$$

The logarithm equals 0.126. The equivalent sharp boundary lies this fraction of $\lambda$ beyond $x_f$, and the offset is the same at every frequency in the range. This explains (7): lowering the frequency by a factor $e$ moves the boundary inward by $\lambda$ and adds $AN_{bt}\lambda$ traps to the cycle.

## What the slope averages over

I now let the density be a function $N(x)$ and keep the other premises. The fraction $F$ depends on depth and frequency through the single combination $fe^{x/\lambda}$. Therefore

$$\frac{\partial F}{\partial\ln f}=\lambda\,\frac{\partial F}{\partial x}.\tag{11}$$

Differentiating $Q=Q_{it}+qA\int_0^LN(x)F\,dx$ under the integral sign and using (11), I find

$$N_{app}=\int_0^LN(x)\,w(x)\,dx,\qquad w=-\frac{\partial F}{\partial x}=\frac{u\operatorname{sech}^2u}{\lambda}.\tag{12}$$

The weight $w$ is positive, and its integral is $\tanh u_0-\tanh u_L$, which tends to one in the range (6). So (7) returns a weighted mean of the density.

The derivative of $u\operatorname{sech}^2u$ is $(1-2u\tanh u)\operatorname{sech}^2u$, so the weight peaks where $2u\tanh u=1$, at $u$ = 0.772. Because $u=\tfrac12e^{-(x-x_f)/\lambda}$, the peak lies 0.434 $\lambda$ on the silicon side of $x_f$. Solving for the two points at half the peak height gives a full width of 1.95 $\lambda$, which is the depth resolution of the slope.

The weight is asymmetric. Toward the silicon $u$ is large and $w$ falls as $ue^{-2u}$. Toward the gate $u$ is small and $w$ falls as $e^{-(x-x_f)/\lambda}$, which is the slower decay. A dense layer of traps beyond $x_f$ therefore contributes to the slope before $x_f$ reaches it.

## Unequal capture times

Suppose that $\tau_n$ and $\tau_p$ have different prefactors but the same $\lambda$. Both $a$ and $b$ in (2) are then proportional to $e^{-x/\lambda}/f$, so (11) still holds. Integrating it over a uniform density gives $S=qAN_{bt}\lambda\,[F(0)-F(L)]$. Equation (7) survives, provided both captures are complete at the surface and at least one of them fails at the far side.

If the decay lengths differ as well, I have to decide which one belongs in (7). Taking the reciprocal of (2) and splitting it gives

$$\frac1F=\frac{1}{1-e^{-b}}+\frac{1}{e^{a}-1}.$$

I write $G=1-e^{-b}$, so that $G/F=1+G/(e^a-1)$. With $G\le b$ and $e^a-1\ge a$, it follows that

$$\frac{G}{1+b/a}\le F\le G.$$

When hole capture is much the slower process at all depths, $b/a\to0$ and $F\to G$. The function $G$ obeys (11) with the decay length of the holes. Equation (2) is symmetric in $a$ and $b$, so the same argument applies when the electrons are slower. In either limit the length in (7) is that of the slower carrier. From here on I return to equal capture times.

## Why the edges must stay fixed

Premise 6 allows $Q_{it}$ to depend on the edges, and I can derive how. Take interface traps of uniform density $D_{it}$ per area and energy, at temperature $T$. During the falling edge there is an interval $\theta$, proportional to $t_e$, after the channel electrons have left and before the holes arrive. In it a filled trap at an energy $E$ below the conduction-band edge emits at the rate $\nu e^{-E/k_BT}$, with a constant prefactor $\nu$. An emitted electron returns to source or drain and is not pumped. The number lost per unit area is

$$n_{loss}=D_{it}\int_0^\infty\Bigl[1-\exp\bigl(-\nu\theta\,e^{-E/k_BT}\bigr)\Bigr]dE.$$

The infinite upper limit presumes that the emitting levels lie well above midgap. The integrand depends on $\theta e^{-E/k_BT}$, so differentiating it with respect to $\ln\theta$ is the same as applying $-k_BT\,\partial/\partial E$. Hence

$$\frac{dn_{loss}}{d\ln\theta}=D_{it}k_BT\,\bigl(1-e^{-\nu\theta}\bigr),$$

which tends to $D_{it}k_BT$ for $\nu\theta\gg1$. Hole emission on the rising edge gives an equal term under the corresponding conditions, so $dQ_{it}/d\ln t_e=-2qAD_{it}k_BT$.

If the edges were a fixed fraction of the period, $t_e$ would be proportional to $1/f$, and $Q_{it}$ would grow with frequency. Equation (7) would then return

$$N_{app}=N_{bt}-\frac{2D_{it}k_BT}{\lambda}.\tag{13}$$

Fixed edges remove this term, but they shorten the time spent at each level. If the border traps capture nothing during the edges, then $t=1/(2f)-t_e$ and $d\ln t/d\ln f=-1/(1-2ft_e)$. The slope (5), evaluated at the shortened $t$, is multiplied by $1/(1-2ft_e)$. This factor tends to one under the condition $t_e\ll t$ of premise 1.

## Two dielectric layers

Let an interlayer with density $N_1$ and decay length $\lambda_1$ fill $0<x<d$, and let a second layer with $N_2$ and $\lambda_2$ fill $d<x<L$. I take the tunnelling exponents of the two layers to add, as in the WKB approximation, with no extra factor at their boundary:

$$\tau(x)=\begin{cases}\tau_0\,e^{x/\lambda_1},&x\le d,\\ \tau_0\,e^{d/\lambda_1+(x-d)/\lambda_2},&x\ge d.\end{cases}$$

The half-period equals $\tau(d)$ at the crossover frequency

$$f_d=\frac{e^{-d/\lambda_1}}{2\tau_0}.\tag{14}$$

Solving $\tau(x_f)=1/(2f)$ on each branch replaces (9) by

$$x_f=\begin{cases}\lambda_1\ln\dfrac{1}{2f\tau_0},&f\ge f_d,\\ d+\lambda_2\ln\dfrac{f_d}{f},&f\le f_d.\end{cases}\tag{15}$$

Within each layer $u=t/(2\tau)$ is a single exponential in $x$, so the substitution that led to (4) works layer by layer. With $u_d=f_d/(2f)$ and now $u_L=u_d\,e^{-(L-d)/\lambda_2}$,

$$Q=Q_{it}+qA\left[N_1\lambda_1\int_{u_d}^{u_0}\frac{\tanh u}{u}\,du+N_2\lambda_2\int_{u_L}^{u_d}\frac{\tanh u}{u}\,du\right].\tag{16}$$

All the limits are again proportional to $1/f$, and Leibniz's rule gives

$$S=qA\bigl[N_1\lambda_1(\tanh u_0-\tanh u_d)+N_2\lambda_2(\tanh u_d-\tanh u_L)\bigr].\tag{17}$$

For $\tau_0\ll t\ll\tau(L)$ I can set $\tanh u_0=1$ and $\tanh u_L=0$, which leaves

$$S=qA\left[N_1\lambda_1+(N_2\lambda_2-N_1\lambda_1)\tanh\frac{f_d}{2f}\right].\tag{18}$$

Within this range the slope has the plateau $qAN_1\lambda_1$ where $f\gg f_d$ and $|N_2\lambda_2-N_1\lambda_1|\,f_d/(2f)\ll N_1\lambda_1$. It has the plateau $qAN_2\lambda_2$ where $f\ll f_d$ and $2|N_2\lambda_2-N_1\lambda_1|\,e^{-f_d/f}\ll N_2\lambda_2$. Both plateaus appear if $\tau(d)$ lies far enough from $\tau_0$ and from $\tau(L)$ for these conditions to be met inside the range. On each of them (7) holds with the decay length of the layer that contains $x_f$. What the slope measures is the product $N\lambda$, so two layers with equal products give one straight line of $Q$ against $\ln f$.

## Numerical illustration: HfO₂ on a SiO₂ interlayer

I take HfO₂ on a SiO₂ interlayer of thickness $d$ = 1 nm, scanned from 1 kHz to 1 MHz at $T$ = 300 K. The following parameters are all assumed. They define a model stack, and the results are those of the model.

| Assumed parameter | Value |
|---|---|
| HfO₂ thickness $L-d$ | 3 nm |
| Interlayer decay length $\lambda_1$ | 0.08 nm |
| HfO₂ decay length $\lambda_2$ | 0.15 nm |
| Capture time at the surface $\tau_0$ | 0.1 ns |
| Interlayer trap density $N_1$ | 10¹⁸ cm⁻³ |
| HfO₂ trap density $N_2$ | 10¹⁹ cm⁻³ |
| Gate area $A$ | 10⁻⁶ cm² |
| Interface-trap density $D_{it}$ | 5 × 10¹⁰ cm⁻² eV⁻¹ |
| Pumped window of the interface traps $\Delta E$ | 0.6 eV |
| Edge duration $t_e$ | 10 ns |

I check the conditions first. At the top of the scan $t/\tau_0$ = 5000, and at the bottom $u_L$ = 1.9 × 10⁻⁸, so (18) applies throughout. The edge factor $1/(1-2ft_e)$ is largest at the top, where it is 1.02; I compute with $t=1/(2f)$, as in premise 1. The interface traps add the constant $Q_{it}=qAD_{it}\Delta E$ = 4.81 fC.

Equation (14) gives $f_d$ = 18.6 kHz, which lies inside the scan. The depth from (15), the charge from (16) and the slope from (17) are listed below, together with the density that (7) returns for each choice of decay length.

| $f$ | $x_f$ (nm) | $Q$ (fC) | $S$ (fC) | $S/(qA\lambda_1)$ (cm⁻³) | $S/(qA\lambda_2)$ (cm⁻³) |
|---|---|---|---|---|---|
| 1 MHz | 0.68 | 16.10 | 1.49 | 1.17 × 10¹⁸ | 6.22 × 10¹⁷ |
| 100 kHz | 0.87 | 20.95 | 3.40 | 2.65 × 10¹⁸ | 1.41 × 10¹⁸ |
| 10 kHz | 1.09 | 41.28 | 17.9 | 1.40 × 10¹⁹ | 7.46 × 10¹⁸ |
| 1 kHz | 1.44 | 94.14 | 24.0 | 1.87 × 10¹⁹ | 1.00 × 10¹⁹ |

At 1 MHz the depth $x_f$ lies in the interlayer, yet the slope read with $\lambda_1$ exceeds $N_1$ by 17%. The excess is the second term of (18). A trap at the boundary between the layers pumps the fraction 0.0093, and this is multiplied by $N_2\lambda_2/(N_1\lambda_1)-1$ = 17.8. Had I let the edges scale with the period, (13) would have subtracted 3.2 × 10¹⁷ cm⁻³ from the apparent density, or 32% of $N_1$.

A single chord between the two ends of the scan has a slope of 11.3 fC. Read with $\lambda_2$, it gives 4.70 × 10¹⁸ cm⁻³, which lies between $N_1\lambda_1/\lambda_2$ and $N_2$ because the chord is the mean of the slope (18) over the scanned interval of $\ln f$.

At 1 kHz the depth $x_f$ lies 0.44 nm inside the HfO₂. This reach depends on $\tau_0$: by (14), $f_d$ would drop below the scan if $\tau_0$ exceeded 1.9 ns. With the assumed value, the bottom of the scan is on the low-frequency plateau, and I can take the slope there from two readings. Equation (16) gives $Q$ = 94.14 fC at 1 kHz and 77.48 fC at 2 kHz. Their difference divided by $\ln2$ is $S$ = 24.0 fC. Reading this slope with the interlayer's length would overstate the density by the factor $\lambda_2/\lambda_1$ = 1.875. Reading it with $\lambda_2$ in (7) gives $N_{bt}$ = 1.00 × 10¹⁹ cm⁻³, which recovers the density assumed for the HfO₂ layer.